\textbf{Student.} The Barker--Henderson second-order term contains the compressibility of the reference fluid. But a compressibility measures fluctuations of the particle number in an open system, and the perturbation series is written at fixed particle number. How can one get into the other?

\textbf{Lecturer.} Through an assumption about the fluctuations of pair counts, which we shall separate from the steps that hold without it. The first premise is the system: $N$ identical classical particles in a periodic volume $V$ at temperature $T$, forming a homogeneous isotropic fluid of density $\rho=N/V$ in the thermodynamic limit. We write $\beta=1/k_BT$. The potential energy is a sum over pairs of the Lennard-Jones potential
\begin{equation}
u(r)=4\varepsilon\left[(\sigma/r)^{12}-(\sigma/r)^{6}\right].
\end{equation}
Split it at its zero, $u=u_0+w$. For $r<\sigma$ we set $u_0=u$ and $w=0$; for $r\ge\sigma$ we set $u_0=0$ and $w=u$. Let $U_0$ and $W$ be the sums of $u_0$ and $w$ over all pairs. With $\Lambda$ the thermal wavelength, a fluid with energy $U_0+\lambda W$ has the Helmholtz free energy
\begin{equation}
\beta A(\lambda)=-\ln\left[\frac{1}{N!\,\Lambda^{3N}}\int e^{-\beta(U_0+\lambda W)}\,d\mathbf r^N\right].
\end{equation}
One derivative brings down $W$, and a second acts on both the weight and its normalization:
\begin{equation}
\frac{\partial A}{\partial\lambda}=\langle W\rangle_\lambda,\qquad
\frac{\partial^2A}{\partial\lambda^2}=-\beta\left(\langle W^2\rangle_\lambda-\langle W\rangle_\lambda^2\right).
\end{equation}
From now on, averages refer to the reference fluid, $\lambda=0$. Taylor's theorem gives $\beta A/N=\beta A_0/N+\lambda a_1+\lambda^2a_2+\dots$, with
\begin{equation}\label{eq:cumulants}
a_1=\frac{\beta A_1}{N}=\frac{\beta\langle W\rangle}{N},\qquad
a_2=\frac{\beta A_2}{N}=-\frac{\beta^2}{2N}\operatorname{Var}W .
\end{equation}
The second premise is that we stop after $a_2$ and set $\lambda=1$.

\textbf{Student.} Those are still averages over $3N$ coordinates. What has been gained?

\textbf{Lecturer.} They can be written as statistics of pair distances. Divide the distance axis into shells of radius $r_i$ and width $\Delta r$, put $w_i=w(r_i)$, and let $N_i$ be the number of pairs whose separation lies in shell $i$. Then $W=\sum_iw_iN_i$ as $\Delta r\to0$. By the definition of the reference pair distribution function $g_0$, a particle has on average $\langle n_i\rangle=4\pi r_i^2\Delta r\,\rho g_0(r_i)$ neighbours in that shell. Each pair has two members, so
\begin{equation}\label{eq:mean}
\langle N_i\rangle=\tfrac12N\langle n_i\rangle=2\pi N\rho\,g_0(r_i)\,r_i^2\Delta r .
\end{equation}
Inserting this in \eqref{eq:cumulants} gives
\begin{equation}\label{eq:first}
a_1=2\pi\rho\beta\int_\sigma^\infty w\,g_0\,r^2dr ,
\end{equation}
while the second-order term becomes
\begin{equation}\label{eq:second}
a_2=-\frac{\beta^2}{2N}\sum_{i,j}w_iw_j\operatorname{Cov}(N_i,N_j).
\end{equation}

\textbf{Student.} Your reference has a soft repulsion, so I know neither its free energy nor its $g_0$.

\textbf{Lecturer.} The third premise replaces it by hard spheres, with a diameter $d$ chosen as follows. The argument behind \eqref{eq:first} says that a small change $\delta u$ of the pair potential changes $\beta A/N$ by $2\pi\rho\beta\int g_0\,\delta u\,r^2dr$. In terms of the Boltzmann factor $e=e^{-\beta u_0}$ and the cavity function $y=g_0/e$, this is $-2\pi\rho\int y\,\delta e\,r^2dr$. Take $\delta e=e^{-\beta u_0}-\Theta(r-d)$, with $\Theta$ the unit step, and treat $r^2y$ as constant across the region where the two factors differ. The change then vanishes when $\int\delta e\,dr=0$, that is, when
\begin{equation}\label{eq:diameter}
d=\int_0^\sigma\left(1-e^{-\beta u_0(r)}\right)dr .
\end{equation}
Thus $d$ is smaller than $\sigma$ and depends on temperature but not on density. As part of this premise we adopt the Carnahan--Starling equation of state for the hard spheres,
\begin{equation}\label{eq:cs}
\frac{\beta p_0}{\rho}=\frac{1+\eta+\eta^2-\eta^3}{(1-\eta)^3},\qquad \eta=\frac{\pi}{6}\rho d^3 .
\end{equation}
Integrating $(\beta p_0/\rho-1)/\eta$ from zero packing fraction gives the excess free energy per particle in units of $k_BT$,
\begin{equation}
a_{\rm HS}=\frac{4\eta-3\eta^2}{(1-\eta)^2}.
\end{equation}

\textbf{Student.} That leaves the covariances in \eqref{eq:second}, and still no compressibility.

\textbf{Lecturer.} Consider a macroscopic open volume of the reference fluid, holding $M$ particles at chemical potential $\mu$. Its grand canonical weights contain $e^{\beta\mu M}$, so differentiating the average of any configurational quantity $B$ gives
\begin{equation}\label{eq:response}
k_BT\,\frac{\partial\langle B\rangle}{\partial\mu}=\operatorname{Cov}(B,M).
\end{equation}
At fixed temperature the Gibbs--Duhem relation reads $dp_0=\rho\,d\mu$. Therefore
\begin{equation}\label{eq:chain}
k_BT\frac{\partial}{\partial\mu}=K_0\,\rho\frac{\partial}{\partial\rho},\qquad
K_0\equiv k_BT\left(\frac{\partial\rho}{\partial p_0}\right)_T .
\end{equation}
Choose $B=M$, whose mean is proportional to $\rho$, and you find $\operatorname{Var}M=K_0\langle M\rangle$. To evaluate $K_0$, multiply \eqref{eq:cs} by $\eta$ and differentiate:
\begin{equation}
\frac1{K_0}=\frac{(1+2\eta+3\eta^2-4\eta^3)(1-\eta)+3(\eta+\eta^2+\eta^3-\eta^4)}{(1-\eta)^4}.
\end{equation}
Collecting powers in the numerator gives
\begin{equation}\label{eq:K}
K_0=\frac{(1-\eta)^4}{1+4\eta+4\eta^2-4\eta^3+\eta^4}.
\end{equation}
Now, pairs enter and leave a shell even at fixed $N$. The fourth premise treats each shell as an open system with the macroscopic ratio of variance to mean, and different shells as uncorrelated:
\begin{equation}\label{eq:closure}
\operatorname{Cov}(N_i,N_j)=\delta_{ij}\,K_0\langle N_i\rangle .
\end{equation}
The double sum \eqref{eq:second} collapses to a single one. With \eqref{eq:mean} and $\Delta r\to0$ it becomes
\begin{equation}\label{eq:mc}
a_2^{\rm mc}=-\pi\rho\beta^2K_0\int_\sigma^\infty w^2g_0\,r^2dr .
\end{equation}
This is the macroscopic compressibility approximation.

\textbf{Student.} I get half of that. The pair count $N_i$ is half the sum of the neighbour counts of all $N$ particles. Give each neighbour count the variance $K_0\langle n_i\rangle$ and add them as independent variables. Then $\operatorname{Var}N_i=\frac14NK_0\langle n_i\rangle=\frac12K_0\langle N_i\rangle$.

\textbf{Lecturer.} They are not independent, because each pair appears in the counts of both its members. The ideal gas decides between us. Let $\chi_i(P)$ be $1$ if pair $P$ lies in shell $i$ and $0$ otherwise, so that $N_i=\sum_P\chi_i(P)$. In a periodic ideal gas the separations of two distinct pairs are independent, even if the pairs share a particle, since each of the other two particles is uniformly distributed relative to the shared one. If the shell fills a fraction $q_i$ of the volume, each $\chi_i$ has mean $q_i$ and variance $q_i(1-q_i)$. Hence $\operatorname{Var}N_i=(1-q_i)\langle N_i\rangle$, which tends to $\langle N_i\rangle$ as $V$ grows. The ideal gas has $K_0=1$, so \eqref{eq:closure} passes this test and your version misses by a factor of two.

\textbf{Student.} Then I object to the word macroscopic. You have just sent the shell width to zero. Why should a thin shell fluctuate like a large volume?

\textbf{Lecturer.} Taken one shell at a time, it does not. A pair cannot lie in two shells, so $\chi_i(P)\chi_j(P)=\delta_{ij}\chi_i(P)$. Separating equal from distinct pairs gives the identity
\begin{equation}
\operatorname{Cov}(N_i,N_j)=\delta_{ij}\langle N_i\rangle+C_{ij},
\end{equation}
where
\begin{equation}
C_{ij}=\sum_{P\ne P'}\langle\chi_i(P)\chi_j(P')\rangle-\langle N_i\rangle\langle N_j\rangle .
\end{equation}
Two distinct pairs involve three or four particles, so $C_{ij}$ requires the three- and four-particle distribution functions. At fixed $N$ it is of order $\Delta r^2$, whereas $\langle N_i\rangle$ is of order $\Delta r$. The ratio of variance to mean for one thin shell therefore tends to $1$. The $C_{ij}$ survive in \eqref{eq:second} because the double sum has of order $\Delta r^{-2}$ terms. What the fourth premise really asserts is a statement about that sum: it replaces $\sum_{ij}w_iw_jC_{ij}$ by $(K_0-1)\sum_iw_i^2\langle N_i\rangle$.

\textbf{Student.} Even so, you use one $K_0$ for every shell. The density around a particle is $\rho g_0(r)$, not $\rho$, and its response to the chemical potential should depend on $r$.

\textbf{Lecturer.} That objection leads to the local version. Fix one reference particle at the origin. By Percus's test-particle identity, the surrounding open fluid has the density profile $\rho g_0(r)$. Apply \eqref{eq:response} with $B=n_i$ and $M=\sum_jn_j$, and then use \eqref{eq:chain}:
\begin{equation}
\sum_j\operatorname{Cov}(n_i,n_j)=4\pi r_i^2\Delta r\,K_0\,\rho\,\frac{\partial[\rho g_0(r_i)]}{\partial\rho}.
\end{equation}
Treating different shells as uncorrelated assigns the whole sum to the term $j=i$. Dividing by $\langle n_i\rangle$ gives a ratio of variance to mean that depends on the shell,
\begin{equation}
K_i=\frac{K_0}{g_0(r_i)}\,\frac{\partial[\rho g_0(r_i)]}{\partial\rho}.
\end{equation}
The local form of the fourth premise puts $K_i$ in place of $K_0$ in \eqref{eq:closure}. The factor $g_0$ in \eqref{eq:mean} cancels, and
\begin{equation}\label{eq:lc}
a_2^{\rm lc}=-\pi\rho\beta^2K_0\int_\sigma^\infty w^2\,\frac{\partial(\rho g_0)}{\partial\rho}\,r^2dr .
\end{equation}
This is the local compressibility approximation: $\rho g_0$ in \eqref{eq:mc} has become $\rho\,\partial(\rho g_0)/\partial\rho$. The derivative is taken at fixed $T$, hence at fixed $d$. Where $g_0$ is independent of density, $K_i$ reduces to $K_0$.

\textbf{Student.} Now we have two formulas for one quantity. Can either be checked without assuming anything about shells?

\textbf{Lecturer.} Yes, against the virial expansion. With $f_{12}$ the Mayer function of particles $1$ and $2$, the excess free energy is
\begin{equation}
\frac{\beta A_{\rm ex}}{N}=-\frac{\rho}{2}\int f_{12}\,d\mathbf r_2-\frac{\rho^2}{6}\iint f_{12}f_{13}f_{23}\,d\mathbf r_2\,d\mathbf r_3+O(\rho^3).
\end{equation}
The hard-sphere Mayer function $f^0$ is $-1$ inside the core and $0$ outside. Since $w$ vanishes inside the core,
\begin{equation}
f=f^0+e^{-\lambda\beta w}-1=f^0-\lambda\beta w+\tfrac12\lambda^2\beta^2w^2+\dots
\end{equation}
In the triple product, $\lambda^2$ arises either from one bond taken to second order or from two bonds taken to first order, each in three ways. Define
\begin{equation}
\begin{aligned}
Q&=\int w_{12}^2\,d\mathbf r_2=4\pi\int_\sigma^\infty w^2r^2dr,\\
X&=\iint w_{12}^2f^0_{13}f^0_{23}\,d\mathbf r_2\,d\mathbf r_3,\\
Y&=\iint w_{12}w_{13}f^0_{23}\,d\mathbf r_2\,d\mathbf r_3 .
\end{aligned}
\end{equation}
The coefficient of $\lambda^2$ is then
\begin{equation}\label{eq:virial}
a_2=-\tfrac14\beta^2\left[\rho Q+\rho^2(X+2Y)\right]+O(\rho^3).
\end{equation}
For the two approximations we need $g_0(r_{12})=1+\rho\int f^0_{13}f^0_{23}\,d\mathbf r_3+\dots$ outside the core. We also need the expansion of \eqref{eq:K}, $K_0=1-8\eta+\dots=1-\rho v+\dots$, where $v=4\pi d^3/3$. These give
\begin{equation}\label{eq:compare}
\begin{aligned}
a_2^{\rm mc}&=-\tfrac14\beta^2\left[\rho Q+\rho^2(X-vQ)\right]+O(\rho^3),\\
a_2^{\rm lc}&=-\tfrac14\beta^2\left[\rho Q+\rho^2(2X-vQ)\right]+O(\rho^3).
\end{aligned}
\end{equation}
Both reproduce the term of \eqref{eq:virial} that is linear in $\rho$. In that sense both are exact in the low-density limit.

\textbf{Student.} The quadratic terms look different, but some identity between $X$, $Y$ and $Q$ might make them agree.

\textbf{Lecturer.} One counterexample excludes a general identity. Neither \eqref{eq:virial} nor \eqref{eq:compare} used the shape of $w$, so take a well of constant depth from $\sigma$ to a large radius $R$. Then $Q$ grows as $R^3$. The integral $X$ stops changing once $R>2d$, because particle $3$ must overlap both of the others. In $Y$, particle $3$ lies within $d$ of particle $2$, so $w_{13}=w_{12}$ except in layers at the edges of the well, whose volume grows as $R^2d$. Hence $X/Q\to0$ and $Y/Q\to-v$. The coefficient of $\rho^2$ in the bracket approaches $-2vQ$ in \eqref{eq:virial} and $-vQ$ in both lines of \eqref{eq:compare}. For this well both approximations give half the true coefficient.

Beyond first order in density, then, \eqref{eq:mc} and \eqref{eq:lc} rest on the fourth premise. The free energy built from them also rests on the other three: a homogeneous classical fluid with pair forces, truncation at second order, and the hard-sphere reference.

\textbf{Student.} I still cannot evaluate them, because we have no $g_0$ at liquid density.

\textbf{Lecturer.} First remove the dimensions. Put $x=r/d$, $c=\sigma/d$ and $\phi(x)=4[(c/x)^{12}-(c/x)^6]$, and define
\begin{equation}
I_m(\eta)=\int_c^\infty\phi^m g_0\,x^2dx,\qquad m=1,2 .
\end{equation}
Since $\pi\rho d^3=6\eta$, equations \eqref{eq:first}, \eqref{eq:mc} and \eqref{eq:lc} become
\begin{equation}\label{eq:reduced}
\begin{aligned}
a_1&=12\eta\,\beta\varepsilon\,I_1,\\
a_2^{\rm mc}&=-6\eta(\beta\varepsilon)^2K_0I_2,\\
a_2^{\rm lc}&=a_2^{\rm mc}\left(1+\frac{\partial\ln I_2}{\partial\ln\eta}\right).
\end{aligned}
\end{equation}
As a fifth premise, take $g_0$ from the Percus--Yevick equation, while keeping \eqref{eq:K} for $K_0$. Wertheim's solution gives the Laplace transform
\begin{equation}
G(s)=\int_1^\infty xg_0\,e^{-sx}dx=\frac{s\,\ell\,e^{-s}}{S+12\eta\,\ell\,e^{-s}},
\end{equation}
with the polynomials
\begin{equation}
\begin{aligned}
\ell&=(1+\eta/2)s+1+2\eta,\\
S&=(1-\eta)^2s^3+6\eta(1-\eta)s^2+18\eta^2s-12\eta(1+2\eta).
\end{aligned}
\end{equation}
Writing $x^{1-n}=\int_0^\infty s^{n-2}e^{-sx}ds/(n-2)!$ and exchanging the integrations turns each inverse power into a single integral over $G$:
\begin{equation}
J_n=\int_1^\infty x^{2-n}g_0\,dx=\frac{1}{(n-2)!}\int_0^\infty s^{n-2}G(s)\,ds .
\end{equation}

\textbf{Student.} Those integrals start at contact, but the perturbation starts at $x=c$.

\textbf{Lecturer.} So we subtract the interval between them:
\begin{equation}\label{eq:I}
\begin{aligned}
I_1&=4(c^{12}J_{12}-c^6J_6)-\int_1^c\phi\,g_0\,x^2dx,\\
I_2&=16(c^{24}J_{24}-2c^{18}J_{18}+c^{12}J_{12})-\int_1^c\phi^2g_0\,x^2dx .
\end{aligned}
\end{equation}
In the expansion of $G$ in powers of $e^{-s}$, the term containing $e^{-ks}$ contributes nothing below $x=k$. For $1<x<2$ the first term, $s\ell e^{-s}/S$, therefore suffices. Expand $s\ell/S$ in powers of $1/s$ and invert term by term. With $t=x-1$,
\begin{equation}\label{eq:contact}
\begin{aligned}
xg_0={}&\frac{1+\eta/2}{(1-\eta)^2}+\frac{1-5\eta-5\eta^2}{(1-\eta)^3}\,t\\
&-\frac{3\eta(2-4\eta-7\eta^2)}{2(1-\eta)^4}\,t^2+\frac{2\eta(1+2\eta)^2}{(1-\eta)^4}\,t^3+\dots
\end{aligned}
\end{equation}

\textbf{Student.} Then show me how much the second-order term amounts to in a liquid and in the vapour that coexists with it.

\textbf{Lecturer.} Take a Lennard-Jones model of methane with the assumed parameters $\varepsilon/k_B=150$ K and $\sigma=0.37$ nm. The numbers that follow belong to this model. We locate coexistence with the macroscopic version. Apart from a function of temperature, which is the same in both phases, $\beta A/N$ is
\begin{equation}
a=\ln\eta-1+a_{\rm HS}+a_1+a_2^{\rm mc}.
\end{equation}
The pressure and chemical potential follow by differentiation at fixed temperature,
\begin{equation}
\beta p=\rho\,\eta\frac{\partial a}{\partial\eta},\qquad
\beta\mu=a+\eta\frac{\partial a}{\partial\eta},
\end{equation}
and each must take the same value in liquid and vapour. We interpolate each $J_n$ by a polynomial through eight equally spaced packing fractions from $0$ to $1/2$. The short integrals in \eqref{eq:I} are done by Simpson's rule with the four terms of \eqref{eq:contact}.

At 110, 130 and 150 K, equation \eqref{eq:diameter} gives $d/\sigma=0.9785$, $0.9757$ and $0.9730$. The coexistence pressures are 0.107, 0.410 and 1.09 MPa. The table lists the coexisting states, with the local version evaluated at the same densities.

\begin{center}
\begin{tabular}{clcccccc}
\hline
$T$ (K) & phase & $\eta$ & $\rho$ (nm$^{-3}$) & $K_0$ & $a_1$ & $a_2^{\rm mc}$ & $a_2^{\rm lc}$\\
\hline
110 & vapour & $0.00180$ & $0.0723$ & $0.986$ & $-0.0279$ & $-0.0086$ & $-0.0086$\\
 & liquid & $0.396$ & $15.9$ & $0.0446$ & $-7.38$ & $-0.124$ & $-0.127$\\
130 & vapour & $0.00608$ & $0.247$ & $0.953$ & $-0.0811$ & $-0.0204$ & $-0.0206$\\
 & liquid & $0.361$ & $14.7$ & $0.0595$ & $-5.73$ & $-0.107$ & $-0.118$\\
150 & vapour & $0.0151$ & $0.618$ & $0.887$ & $-0.177$ & $-0.0362$ & $-0.0369$\\
 & liquid & $0.325$ & $13.3$ & $0.0801$ & $-4.47$ & $-0.096$ & $-0.110$\\
\hline
\end{tabular}
\end{center}

\textbf{Student.} The ratio $a_2^{\rm mc}/a_1$ exceeds a tenth in each vapour and is below a twentieth in each liquid. Why is it smaller in the phase with more interacting pairs?

\textbf{Lecturer.} By \eqref{eq:reduced} that ratio is $\beta\varepsilon K_0I_2/(2|I_1|)$, in which the explicit factor of density has cancelled. At each of the three temperatures $I_2/|I_1|$ is larger in the liquid than in the vapour, so the drop comes from $K_0$, which is above $4/5$ in the vapours and below $1/10$ in the liquids. The two versions differ by the factor $1+\partial\ln I_2/\partial\ln\eta$. In the vapours it lies within a twentieth of unity, and in the liquids it is $1.03$, $1.10$ and $1.15$, in order of rising temperature.